# Why reversing every spin leaves spin-induced polarization unchanged: a numerical check

```python
# RESULT UNDER TEST: without an applied magnetic field, reversing every spin
# leaves the static electric dipole unchanged; reversing one sublattice of an
# up-up-down-down chain reverses its exchange-striction polarization.
# Chain: u = u_B-u_A = -J'(c1-c2)/(2k), P = Z*u/volume, where c1 and c2 are
# spin products on A-B and B-A bonds, J' = dJ/dr, k = bond stiffness,
# and -Z, +Z are the Born charges of ions A and B.
# Energies are in eV, lengths in angstrom, charges in units of e.
import itertools
import numpy as np
from scipy import constants as const

# ---------- Electron cluster: dipole from diagonalization ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
sites = np.array([[0, 0, 0], [3.8, 0, 0.3], [1.6, 3.4, 0], [4.9, 3.1, 1.0]])
levels = np.array([-0.8, -0.5, 0.6, 0.9])
hopping = 0.4
spin_orbit = 0.1
bohr_magneton = const.physical_constants["Bohr magneton in eV/T"][0]


def cluster(directions, exchange, soc, tesla=0.0):
    """Return dipole, total spin vector (sum of sigma), and gap; 4 electrons."""
    h = np.zeros((8, 8), complex)
    phase_scale = tesla * const.e / const.hbar * 1e-20 / 2
    environment = np.array([0.3, 0.5, 0.8])
    for i in range(4):
        block = levels[i] * np.eye(2, dtype=complex)
        block -= exchange * np.einsum("a,aij->ij", directions[i], pauli)
        block += bohr_magneton * tesla * pauli[2]
        h[2*i:2*i+2, 2*i:2*i+2] = block
        for j in range(4):
            if i == j:
                continue
            vector = np.cross(sites[i] - sites[j], environment) / 3.8
            phase = phase_scale * (sites[i, 0]*sites[j, 1]
                                   - sites[j, 0]*sites[i, 1])
            block = -hopping * np.eye(2, dtype=complex)
            block += 1j * soc * np.einsum("a,aij->ij", vector, pauli)
            h[2*i:2*i+2, 2*j:2*j+2] = np.exp(1j*phase) * block
    assert np.allclose(h, h.conj().T)
    energy, states = np.linalg.eigh(h)
    density = states[:, :4] @ states[:, :4].conj().T
    number = np.real(np.diag(density)).reshape(4, 2).sum(axis=1)
    dipole = (1 - number) @ sites
    spin = np.array([np.trace(density @ np.kron(np.eye(4), s)).real
                     for s in pauli])
    gap = energy[4] - energy[3]
    assert gap > 0.05
    return dipole, spin, gap


moments = np.array([[1, 0.2, 0.5], [-0.3, 1, 0.4],
                    [0.2, -0.7, 1], [-0.8, 0.3, -0.6]])
moments /= np.linalg.norm(moments, axis=1)[:, None]
strong_exchange = 1.5
d_start, spin_start, gap_start = cluster(moments, strong_exchange, spin_orbit)
d_all, spin_all, _ = cluster(-moments, strong_exchange, spin_orbit)
one_reversed = moments.copy()
one_reversed[0] *= -1
d_one, _, _ = cluster(one_reversed, strong_exchange, spin_orbit)
assert np.allclose(d_start, d_all, atol=1e-11)
assert np.allclose(spin_start, -spin_all, atol=1e-11)
assert np.linalg.norm(spin_start) > 1e-2
assert np.linalg.norm(d_start - d_one) > 1e-3

# A fixed applied field breaks the equality; reversing it too restores it.
field_T = 10.0


def fixed_field_change(tesla):
    return (cluster(-moments, strong_exchange, spin_orbit, tesla)[0]
            - cluster(moments, strong_exchange, spin_orbit, tesla)[0])


change_B = fixed_field_change(field_T)
change_2B = fixed_field_change(2 * field_T)
d_plus = cluster(moments, strong_exchange, spin_orbit, field_T)[0]
d_minus = cluster(-moments, strong_exchange, spin_orbit, -field_T)[0]
assert np.allclose(d_plus, d_minus, atol=1e-11)
assert np.linalg.norm(change_B) > 1e-8
assert np.linalg.norm(change_2B - 2*change_B) < 0.01*np.linalg.norm(change_2B)

# Pair products found from collinear states must predict a noncollinear state.
weak_exchange = 0.02
patterns = np.array(list(itertools.product([1, -1], repeat=4)))
collinear = np.array([cluster(np.outer(s, [0, 0, 1]), weak_exchange, 0)[0]
                      for s in patterns])
constant_part = collinear.mean(axis=0)
pair_prediction = np.zeros(3)
for i, j in itertools.combinations(range(4), 2):
    coefficient = np.mean((patterns[:, i]*patterns[:, j])[:, None]*collinear,
                          axis=0)
    pair_prediction += coefficient * (moments[i] @ moments[j])
pair_direct = cluster(moments, weak_exchange, 0)[0] - constant_part
pair_error = (np.linalg.norm(pair_direct - pair_prediction)
              / np.linalg.norm(pair_direct))
assert pair_error < 0.02

# ---------- Exchange-striction chain: full nonlinear relaxation ----------
J1, J2 = 0.004, 0.003
decay_length = 0.3
stiffness = 6.0
born_charge = 3.0
spacing = 3.8
area_per_chain = 15.0
pair_volume = 2 * spacing * area_per_chain
to_uC_cm2 = const.e * 1e20 * 100


def relax(spins, electric_field=0.0):
    """Return energy, dipole per AB pair, and bond stretches of a ring."""
    spins = np.asarray(spins, float)
    if spins.ndim == 1:
        spins = spins[:, None]
    count = len(spins)
    near = np.sum(spins * np.roll(spins, -1, axis=0), axis=1)
    far = np.sum(spins * np.roll(spins, -2, axis=0), axis=1)
    difference = np.roll(np.eye(count), 1, axis=1) - np.eye(count)
    charge = born_charge * np.where(np.arange(count) % 2 == 0, -1.0, 1.0)
    position = np.zeros(count)
    for _ in range(30):
        stretch = difference @ position
        exchange = J1 * np.exp(-stretch / decay_length) * near
        gradient = difference.T @ (stiffness*stretch - exchange/decay_length)
        gradient -= electric_field * charge
        curvature = stiffness + exchange / decay_length**2
        hessian = difference.T @ (curvature[:, None] * difference)
        hessian += np.ones((count, count)) / count  # fixes rigid translation
        step = np.linalg.solve(hessian, -gradient)
        position += step
        if np.max(np.abs(step)) < 1e-12:
            break
    else:
        raise RuntimeError("lattice relaxation did not converge")
    stretch = difference @ position
    energy = np.sum(J1*np.exp(-stretch/decay_length)*near + J2*far
                    + stiffness*stretch**2/2)
    energy -= electric_field * (charge @ position)
    return energy, charge @ position / (count/2), stretch


def lowest_states(count):
    states = list(itertools.product([1, -1], repeat=count))
    results = [relax(s) for s in states]
    minimum = min(r[0] for r in results)
    return minimum, [(s, r) for s, r in zip(states, results)
                     if r[0] < minimum + 1e-9]


energy8, ground = lowest_states(8)
reference = np.array([1, 1, -1, -1]*2)
expected = {tuple(np.roll(reference, n)) for n in range(4)}
assert {s for s, _ in ground} == expected
_, dipole_ref, stretch_ref = relax(reference)
_, dipole_total, _ = relax(-reference)
sublattice_flip = reference.copy()
sublattice_flip[1::2] *= -1
_, dipole_sub, _ = relax(sublattice_flip)
assert abs(dipole_ref - dipole_total) < 1e-11
assert abs(dipole_ref + dipole_sub) < 1e-11

J_slope = -J1 / decay_length
u_formula = -J_slope * 2 / (2*stiffness)
u_relaxed = dipole_ref / born_charge
nonlinear_fraction = abs(u_relaxed/u_formula - 1)
assert nonlinear_fraction < 1e-3
polarization = dipole_ref / pair_volume


def turned_dipole(theta):
    angles = np.array([0, theta, np.pi, np.pi+theta]*2)
    return relax(np.column_stack([np.cos(angles), np.sin(angles)]))[1]


turn_results = []
for degrees in [0, 60, 90, 120, 180]:
    theta = np.radians(degrees)
    value = turned_dipole(theta)
    predicted = born_charge * (-J_slope)*2*np.cos(theta)/(2*stiffness)
    assert abs(value - predicted) < 1e-3 * abs(dipole_ref)
    turn_results.append((degrees, value/pair_volume*to_uC_cm2))

# ---------- Sizes of neglected effects ----------
energy10, defects = lowest_states(10)
kink_energy = (energy10 - 1.25*energy8) / 2
assert abs(kink_energy - (2*J2-J1)) < 1e-4  # lattice relaxation is small
for _, result in defects:
    order_sign = np.sign(result[2] * (-1)**np.arange(10))
    assert np.sum(order_sign != np.roll(order_sign, 1)) == 2
temperature = 5.0
thermal_energy = const.k * temperature / const.e
kink_factor = np.exp(-kink_energy/thermal_energy)

# Antiparallel bond: original state, electron on B, electron on A.
repulsion, level_offset = 4.0, 1.0
cost_B, cost_A = repulsion-level_offset, repulsion+level_offset
transfer = np.sqrt(2*J1/(1/cost_B+1/cost_A))
bond_h = np.array([[0, transfer, transfer],
                   [transfer, cost_B, 0], [transfer, 0, cost_A]])
bond_energy, bond_states = np.linalg.eigh(bond_h)
charge_moved = bond_states[1, 0]**2 - bond_states[2, 0]**2
charge_formula = transfer**2*(1/cost_B**2-1/cost_A**2)
assert abs(-bond_energy[0]/(2*J1)-1) < 0.01
assert abs(charge_moved/charge_formula-1) < 0.02
electronic_dipole = spacing * charge_moved

field_MV_cm = 0.1
field_eV_A = field_MV_cm * 1e8 * 1e-10
energy_up, dipole_field, _ = relax(reference, field_eV_A)
energy_down, _, _ = relax(sublattice_flip, field_eV_A)
induced_dipole = dipole_field - dipole_ref
induced_formula = born_charge**2*field_eV_A/(2*stiffness)
assert abs(induced_dipole/induced_formula-1) < 0.01
domain_bias = (energy_down-energy_up)/4
assert abs(domain_bias/(2*dipole_ref*field_eV_A)-1) < 0.01


def vector_text(vector, style=".6f"):
    return " ".join(format(x, style) for x in vector)


print("ELECTRON CLUSTER (symmetry demonstration)")
print(f"hopping, spin-orbit scale: {hopping}, {spin_orbit} eV")
print(f"exchange splitting parameter: {strong_exchange} eV")
print(f"gap: {gap_start:.3f} eV")
print("dipole, original (e angstrom):", vector_text(d_start))
print("dipole, all reversed (e angstrom):", vector_text(d_all))
print("dipole, one reversed (e angstrom):", vector_text(d_one))
print("sum of sigma, original:", vector_text(spin_start, ".4f"))
print("sum of sigma, all reversed:", vector_text(spin_all, ".4f"))
print(f"fixed magnetic field: {field_T:.0f} T")
print("dipole change at fixed B (e angstrom):", vector_text(change_B, ".3e"))
print("same at twice B (e angstrom):", vector_text(change_2B, ".3e"))
print(f"weak exchange for pair test: {weak_exchange} eV")
print("pair part, direct (e angstrom):", vector_text(pair_direct, ".3e"))
print("pair part, predicted (e angstrom):",
      vector_text(pair_prediction, ".3e"))
print(f"relative error of pair form: {pair_error:.2e}")
print("CHAIN (rough model parameters)")
print(f"J1, J2: {J1}, {J2} eV")
print(f"decay length of J: {decay_length} angstrom")
print(f"dJ/dr: {J_slope:.5f} eV/angstrom")
print(f"bond stiffness: {stiffness} eV/angstrom^2")
print(f"Born charge Z: {born_charge} e")
print(f"ion spacing: {spacing} angstrom")
print(f"area per chain: {area_per_chain} angstrom^2")
print(f"volume per AB pair: {pair_volume:.1f} angstrom^3")
print(f"displacement u, formula: {u_formula:.6f} angstrom")
print(f"displacement u, relaxed: {u_relaxed:.6f} angstrom")
print(f"nonlinear correction / u: {nonlinear_fraction:.2e}")
print(f"dipole per pair: {dipole_ref:.6f} e angstrom")
print(f"polarization: {polarization:.4e} e/angstrom^2")
print(f"polarization: {polarization*to_uC_cm2:.4f} uC/cm2")
for state, result in ground:
    arrows = "".join("U" if s > 0 else "D" for s in state[:4])
    print(f"domain {arrows}: P = {result[1]/pair_volume*to_uC_cm2:+.4f} uC/cm2")
for degrees, value in turn_results:
    print(f"B turned {degrees} deg: P = {value:+.4f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"kink energy: {kink_energy:.6f} eV")
print(f"kT at {temperature:.0f} K: {thermal_energy:.6f} eV")
print(f"kink Boltzmann factor: {kink_factor:.4f}")
print(f"bond repulsion, level offset: {repulsion}, {level_offset} eV")
print(f"bond transfer energy: {transfer:.4f} eV")
print(f"charge moved on antiparallel bond: {charge_moved:.6f} e")
print(f"electronic dipole per pair: {electronic_dipole:.6f} e angstrom")
print(f"electronic / ionic dipole: {electronic_dipole/dipole_ref:.3f}")
print(f"measuring electric field: {field_MV_cm} MV/cm")
print(f"field-induced / spontaneous dipole: {induced_dipole/dipole_ref:.3f}")
print(f"domain energy difference per pair: {domain_bias:.3e} eV")
print("every check passed")
```

It prints:

```
ELECTRON CLUSTER (symmetry demonstration)
hopping, spin-orbit scale: 0.4, 0.1 eV
exchange splitting parameter: 1.5 eV
gap: 1.203 eV
dipole, original (e angstrom): 0.473718 0.460625 0.122689
dipole, all reversed (e angstrom): 0.473718 0.460625 0.122689
dipole, one reversed (e angstrom): 0.067463 0.295056 0.009863
sum of sigma, original: 0.1324 0.6347 0.9031
sum of sigma, all reversed: -0.1324 -0.6347 -0.9031
fixed magnetic field: 10 T
dipole change at fixed B (e angstrom): 3.587e-04 1.501e-04 9.790e-05
same at twice B (e angstrom): 7.174e-04 3.003e-04 1.958e-04
weak exchange for pair test: 0.02 eV
pair part, direct (e angstrom): 5.161e-05 -3.657e-05 1.303e-05
pair part, predicted (e angstrom): 5.150e-05 -3.639e-05 1.301e-05
relative error of pair form: 3.28e-03
CHAIN (rough model parameters)
J1, J2: 0.004, 0.003 eV
decay length of J: 0.3 angstrom
dJ/dr: -0.01333 eV/angstrom
bond stiffness: 6.0 eV/angstrom^2
Born charge Z: 3.0 e
ion spacing: 3.8 angstrom
area per chain: 15.0 angstrom^2
volume per AB pair: 114.0 angstrom^3
displacement u, formula: 0.002222 angstrom
displacement u, relaxed: 0.002222 angstrom
nonlinear correction / u: 2.74e-05
dipole per pair: 0.006667 e angstrom
polarization: 5.8481e-05 e/angstrom^2
polarization: 0.0937 uC/cm2
domain UUDD: P = +0.0937 uC/cm2
domain UDDU: P = -0.0937 uC/cm2
domain DUUD: P = -0.0937 uC/cm2
domain DDUU: P = +0.0937 uC/cm2
B turned 0 deg: P = +0.0937 uC/cm2
B turned 60 deg: P = +0.0468 uC/cm2
B turned 90 deg: P = +0.0000 uC/cm2
B turned 120 deg: P = -0.0468 uC/cm2
B turned 180 deg: P = -0.0937 uC/cm2
NEGLECTED EFFECTS
kink energy: 0.002003 eV
kT at 5 K: 0.000431 eV
kink Boltzmann factor: 0.0096
bond repulsion, level offset: 4.0, 1.0 eV
bond transfer energy: 0.1225 eV
charge moved on antiparallel bond: 0.001057 e
electronic dipole per pair: 0.004018 e angstrom
electronic / ionic dipole: 0.603
measuring electric field: 0.1 MV/cm
field-induced / spontaneous dipole: 0.113
domain energy difference per pair: 1.333e-05 eV
every check passed
```
